# Saturated channel charge of a thin-film transistor with power-law mobility: a program that tests the result

```python
"""Saturated channel charge of a thin-film transistor with power-law mobility.

Result under test: Q = (gamma+2)/(gamma+3) * C * U
  U      overdrive at the source (gate minus threshold minus source), V
  u      local overdrive along the channel, falling from U to 0 at the drain
  gamma  exponent of the local mobility, mu = mu_S * (u/U)**gamma
  C      insulator capacitance of the whole channel, without overlaps
The channel is treated as a self-consistent ladder of resistors, which uses
only the local conductance law, and is compared with the derived formulas.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import lambertw


def fraction(gamma):
    return (gamma + 2) / (gamma + 3)


def ladder(gamma, drain=0.0, tilt=0.0, cells=4000):
    """Scaled channel: U = L = 1, source mobility 1, drain overdrive given.

    tilt is an extra linear rise of mobility with position.
    Returns node overdrives, mean overdrive, current and transit time.
    """
    nodes = np.linspace(0, 1, cells + 1)
    centres = (nodes[1:] + nodes[:-1]) / 2
    u = 1 - (1 - drain) * nodes
    for _ in range(200):
        u_cell = (u[1:] + u[:-1]) / 2
        resistance = 1 / (cells * (1 + tilt * centres)
                          * u_cell ** (gamma + 1))
        share = np.concatenate(([0.0], np.cumsum(resistance)))
        new = 1 - (1 - drain) * share / share[-1]
        change = np.max(np.abs(new - u))
        u = 0.7 * u + 0.3 * new      # damping makes the iteration converge
    assert change < 1e-9
    u_cell = (u[1:] + u[:-1]) / 2
    velocity = ((1 + tilt * centres) * u_cell ** gamma
                * (u[:-1] - u[1:]) * cells)
    transit = np.sum(1 / (cells * velocity))
    return u, u_cell.mean(), (1 - drain) / share[-1], transit


# The ladder misplaces the pinch-off point by one or two cells of 1/4000,
# which sets the tolerance of 1e-3 on scaled quantities.
TOL = 1e-3
ladder_fraction = {}
for g in (-0.5, 0.0, 0.3, 1.0, 2.0):
    u, mean_u, current, transit = ladder(g)
    ladder_fraction[g] = mean_u
    assert abs(mean_u - fraction(g)) < TOL
    assert abs(current * (g + 2) - 1) < 2 * TOL
    assert abs(u[2000] - 0.5 ** (1 / (g + 2))) < TOL
    assert abs(transit / ((g + 2) ** 2 / (g + 3)) - 1) < 2 * TOL
    for eta in (0.4, 0.9):
        _, mean_u, current, _ = ladder(g, drain=eta)
        expected = (fraction(g) * (1 - eta ** (g + 3))
                    / (1 - eta ** (g + 2)))
        assert abs(mean_u - expected) < 1e-5
        assert abs(current * (g + 2) / (1 - eta ** (g + 2)) - 1) < 1e-5

# Worked example: rough typical values for amorphous InGaZnO on SiO2, SI units
gamma, U, T = 0.3, 10.0, 300.0
W, L, t = 50e-6, 10e-6, 100e-9
mu_S = 10e-4
eps_ins = 3.9
e = const.e
c_area = eps_ins * const.epsilon_0 / t
C = c_area * W * L
Q = fraction(gamma) * C * U
I = W * c_area * mu_S * U ** 2 / ((gamma + 2) * L)
tau = Q / I


def charge_from_potential(overdrive):
    """Channel charge by quadrature over channel potential, no profile."""
    top = quad(lambda v: (overdrive - v) ** (gamma + 2), 0, overdrive)[0]
    bottom = quad(lambda v: (overdrive - v) ** (gamma + 1), 0, overdrive)[0]
    return C * top / bottom


assert abs(charge_from_potential(U) / Q - 1) < 1e-7
C_gate = (charge_from_potential(U + 0.1)
          - charge_from_potential(U - 0.1)) / 0.2
assert abs(C_gate / (fraction(gamma) * C) - 1) < 1e-5

# Diffusion: implicit relation u + phi*ln(u) = constant - V, solved exactly
phi = 0.10
r = phi / U
with_diffusion = ((1 / (gamma + 3) + r / (gamma + 2))
                  / (1 / (gamma + 2) + r / (gamma + 1)))
V = np.linspace(0, U + 40 * phi, 40001)
u_diff = phi * lambertw(np.exp(U / phi + np.log(U / phi) - V / phi)).real


def trapezoid_sum(y):
    return np.sum((y[1:] + y[:-1]) / 2) * (V[1] - V[0])


direct = (trapezoid_sum(u_diff ** (gamma + 2))
          / trapezoid_sum(u_diff ** (gamma + 1)) / U)
assert abs(direct - with_diffusion) < 1e-6

# Zone at the drain where the lateral field exceeds the insulator field
zone = t / ((gamma + 2) * L)
u, base_mean, _, _ = ladder(gamma)
lateral = (u[:-1] - u[1:]) * 4000 * U / L
vertical = (u[1:] + u[:-1]) / 2 * U / t
zone_ladder = np.mean(lateral > vertical)
assert abs(zone_ladder - zone) < 3 / 4000
zone_charge = zone ** ((gamma + 3) / (gamma + 2))
zone_charge_ladder = (np.sum(vertical[lateral > vertical])
                      / np.sum(vertical))
assert abs(zone_charge_ladder - zone_charge) < 3e-4
u_edge = U * zone ** (1 / (gamma + 2))
v_edge = mu_S * (u_edge / U) ** gamma * u_edge / t
source_field = U / ((gamma + 2) * L)
assert abs(lateral[0] / source_field - 1) < 2 * TOL

# Source contact and electrode overlap
contact_width_resistance = 10e-2           # ohm metre, equal to 10 ohm cm
contact_drop = I * contact_width_resistance / W
overlap = 3e-6
overlap_ratio = overlap / L

# Insulator field and tunnelling through a triangular barrier
field = U / t
barrier, m_ins = 3.0 * e, 0.4 * const.m_e
tunnel_exponent = (4 * np.sqrt(2 * m_ins) * barrier ** 1.5
                   / (3 * const.hbar * e * field))
depth = barrier / (e * field)
action = quad(lambda z: 2 * np.sqrt(2 * m_ins * max(
    barrier * (1 - z), 0.0)) / const.hbar * depth, 0, 1)[0]
assert abs(action / tunnel_exponent - 1) < 1e-6

# Degeneracy: all source charge put into one free-electron subband
sheet = c_area * U / e
m_chan = 0.34 * const.m_e
filling = np.pi * const.hbar ** 2 * sheet / m_chan / e
kT = const.k * T / e

# Self-heating: uniform heat on the surface of thick glass, channel centre
V_DS, k_glass = 15.0, 1.0
power = I * V_DS


def reach(angle):
    return min(L / 2 / max(np.cos(angle), 1e-12),
               W / 2 / max(np.sin(angle), 1e-12))


corner = np.arctan2(W, L)
inverse_r = 4 * (quad(reach, 0, corner)[0]
                 + quad(reach, corner, np.pi / 2)[0])
closed = 2 * (W * np.arcsinh(L / W) + L * np.arcsinh(W / L))
assert abs(inverse_r / closed - 1) < 1e-7
heating = power / (W * L) * inverse_r / (2 * np.pi * k_glass)

# Mobility 20 percent higher at the drain end than at the source end
tilt = 0.2
tilt_mean = ladder(gamma, tilt=tilt)[1]
tilt_exact = quad(lambda s: (1 - np.log1p(tilt * s) / np.log1p(tilt))
                  ** (1 / (gamma + 2)), 0, 1)[0]
assert abs(tilt_mean - tilt_exact) < TOL

print("Charge fraction Q/(C U): formula, resistor ladder")
for g, value in ladder_fraction.items():
    print(f"  gamma {g:4.1f}: {fraction(g):.4f}, {value:.4f}")
print("Inputs (rough typical values)")
print(f"  width {W*1e6:.0f} um, length {L*1e6:.0f} um")
print(f"  insulator {t*1e9:.0f} nm, relative permittivity {eps_ins}")
print(f"  source overdrive {U:.0f} V, gamma {gamma}, T {T:.0f} K")
print(f"  source mobility {mu_S*1e4:.0f} cm2/Vs")
print("Results")
print(f"  capacitance per area {c_area*1e5:.2f} nF/cm2")
print(f"  channel capacitance C {C*1e15:.1f} fF")
print(f"  C times U {C*U*1e12:.3f} pC")
print(f"  saturated channel charge {Q*1e12:.3f} pC")
print(f"  the same in electrons {Q/e:.3e}")
print(f"  charge if 2/3 were used {2/3*C*U*1e12:.3f} pC")
print(f"  error of using 2/3: {100*(2/3/fraction(gamma)-1):.2f} %")
print(f"  dQ/dV_G {C_gate*1e15:.1f} fF")
print(f"  saturation current {I*1e6:.1f} uA")
print(f"  transit time {tau*1e9:.1f} ns")
print("Neglected effects")
print(f"  thermal voltage {kT:.4f} V, chosen phi {phi:.2f} V")
print(f"  fraction with diffusion {with_diffusion:.4f}")
print(f"  change by diffusion "
      f"{100*(with_diffusion/fraction(gamma)-1):.2f} %")
print(f"  gradual-channel failure zone {zone*L*1e9:.1f} nm")
print(f"  share of charge in that zone {100*zone_charge:.3f} %")
print(f"  overdrive at zone edge {u_edge:.2f} V")
print(f"  carrier velocity at zone edge {v_edge*100:.2e} cm/s")
print(f"  lateral field at source {source_field*1e-8:.5f} MV/cm")
print(f"  contact resistance times width "
      f"{contact_width_resistance*100:.0f} ohm cm")
print(f"  source contact drop {contact_drop:.3f} V")
print(f"  source overlap {overlap*1e6:.0f} um, "
      f"its capacitance / C {overlap_ratio:.2f}")
print(f"  insulator field at source {field*1e-8:.2f} MV/cm")
print(f"  barrier {barrier/e:.1f} eV, insulator mass "
      f"{m_ins/const.m_e:.1f} m_e")
print(f"  tunnelling exponent {tunnel_exponent:.0f}")
print(f"  sheet density at source {sheet*1e-4:.2e} cm^-2")
print(f"  channel mass {m_chan/const.m_e:.2f} m_e")
print(f"  subband filling energy {filling:.4f} eV, kT {kT:.4f} eV")
print(f"  drain voltage {V_DS:.0f} V, power {power*1e3:.2f} mW")
print(f"  glass conductivity {k_glass:.0f} W/(m K), "
      f"heating {heating:.0f} K")
print(f"  mobility rise to drain {100*tilt:.0f} %, "
      f"fraction {tilt_exact:.4f}")
print(f"  change by that rise "
      f"{100*(tilt_exact/fraction(gamma)-1):.2f} %")
print("tests ok")
```

It prints:

```
Charge fraction Q/(C U): formula, resistor ladder
  gamma -0.5: 0.6000, 0.6000
  gamma  0.0: 0.6667, 0.6667
  gamma  0.3: 0.6970, 0.6970
  gamma  1.0: 0.7500, 0.7501
  gamma  2.0: 0.8000, 0.8002
Inputs (rough typical values)
  width 50 um, length 10 um
  insulator 100 nm, relative permittivity 3.9
  source overdrive 10 V, gamma 0.3, T 300 K
  source mobility 10 cm2/Vs
Results
  capacitance per area 34.53 nF/cm2
  channel capacitance C 172.7 fF
  C times U 1.727 pC
  saturated channel charge 1.203 pC
  the same in electrons 7.511e+06
  charge if 2/3 were used 1.151 pC
  error of using 2/3: -4.35 %
  dQ/dV_G 120.3 fF
  saturation current 75.1 uA
  transit time 16.0 ns
Neglected effects
  thermal voltage 0.0259 V, chosen phi 0.10 V
  fraction with diffusion 0.6947
  change by diffusion -0.33 %
  gradual-channel failure zone 43.5 nm
  share of charge in that zone 0.041 %
  overdrive at zone edge 0.94 V
  carrier velocity at zone edge 4.62e+05 cm/s
  lateral field at source 0.00435 MV/cm
  contact resistance times width 10 ohm cm
  source contact drop 0.150 V
  source overlap 3 um, its capacitance / C 0.30
  insulator field at source 1.00 MV/cm
  barrier 3.0 eV, insulator mass 0.4 m_e
  tunnelling exponent 224
  sheet density at source 2.16e+12 cm^-2
  channel mass 0.34 m_e
  subband filling energy 0.0152 eV, kT 0.0259 eV
  drain voltage 15 V, power 1.13 mW
  glass conductivity 1 W/(m K), heating 24 K
  mobility rise to drain 20 %, fraction 0.6856
  change by that rise -1.64 %
tests ok
```
